# Longest Pulse Spacing for Accumulative Switching of a Relaxing Ferroelectric Nucleus: test program

```python
"""Accumulative switching of a ferroelectric nucleus by a pulse train.

Result under test: a nucleus of area A gains a fixed area 'gain' per pulse and
decays as exp(-t/tau) in the gap between pulses. Starting from zero, it reaches
the critical area in finitely many pulses if and only if
    gap < -tau * log(1 - rho),   rho = gain / critical area,   0 < rho < 1.
For rho >= 1 a single pulse suffices. Areas are in nm^2, times in us.
The program also sizes effects which this model leaves out.
"""
from fractions import Fraction
import math
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.stats import binom, poisson

# Rough or assumed parameters for a grain in a 10 nm Hf0.5Zr0.5O2 film
gain = 5.0
critical = 30.0
tau = 100.0
width = 1.0
thickness_nm = 10.0
voltage = 1.5
rho = gain / critical


def limit_formula(ratio, decay_time):
    return -decay_time * math.log(1.0 - ratio)


def pulses_to_cross(cycle, gap, threshold, max_pulses):
    """Count pulses by direct simulation; None means no crossing."""
    area = 0.0
    for count in range(1, max_pulses + 1):
        area = cycle(area, gap)
        if area >= threshold:
            return count
    return None


def simulated_limit(cycle, threshold, upper, max_pulses, halvings=45):
    """Bisect for the boundary between switching and non-switching gaps."""
    low, high = 0.0, upper
    assert pulses_to_cross(cycle, low, threshold, max_pulses) is not None
    assert pulses_to_cross(cycle, high, threshold, max_pulses) is None
    for _ in range(halvings):
        middle = 0.5 * (low + high)
        if pulses_to_cross(cycle, middle, threshold, max_pulses) is None:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def integrate(rate, area, duration, steps):
    """Fourth-order Runge-Kutta integration of dA/dt = rate(A)."""
    h = duration / steps
    for _ in range(steps):
        k1 = rate(area)
        k2 = rate(area + 0.5 * h * k1)
        k3 = rate(area + 0.5 * h * k2)
        k4 = rate(area + h * k3)
        area += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return area


def basic_cycle(area, gap):
    return area * math.exp(-gap / tau) + gain


# Main limit: simulated trains against the formula, for several ratios
for ratio in (0.05, rho, 0.5, 0.9):
    def scaled_cycle(area, gap, step=ratio):
        return area * math.exp(-gap) + step
    found = simulated_limit(scaled_cycle, 1.0, 10.0, 2000)
    assert abs(found / limit_formula(ratio, 1.0) - 1) < 1e-6
    if ratio == 0.05:
        # remainder after two series terms is ratio^3/3, up to the next term
        remainder = found - ratio - ratio**2 / 2
        assert abs(remainder / (ratio**3 / 3) - 1) < 0.06
gap_max = limit_formula(rho, tau)
gap_simulated = simulated_limit(basic_cycle, critical, 100.0, 2000)

# A gain above critical switches at once, however long the gap
assert pulses_to_cross(lambda A, g: A * math.exp(-g) + 1.1, 1e3, 1.0, 5) == 1

# Exactly at the limit the critical area is never reached (exact arithmetic)
q_exact = 1 - Fraction(5, 30)
area_exact = Fraction(0)
for n in range(1, 201):
    area_exact = area_exact * q_exact + 5
    assert area_exact < 30
    assert 30 - area_exact == 30 * q_exact**n


def count_formula(gap):
    q = math.exp(-gap / tau)
    return math.ceil(math.log(1 - (1 - q) / rho) / math.log(q))


for gap in np.linspace(0.13, gap_max - 0.01, 150):
    assert count_formula(gap) == pulses_to_cross(
        basic_cycle, gap, critical, 2000)
near = pulses_to_cross(basic_cycle, gap_max - 1e-2, critical, 2000)
nearer = pulses_to_cross(basic_cycle, gap_max - 1e-5, critical, 2000)
per_decade = math.log(10) * tau / gap_max
# integer rounding of two counts permits a difference of about one
assert abs((nearer - near) - 3 * per_decade) < 1.5

# Longest gap for a finite number of pulses
budget_limits = {}
for budget in (10, 20, 50):
    def excess(gap, number=budget):
        q = math.exp(-gap / tau)
        return (1 - q**number) / (1 - q) - 1 / rho
    root = brentq(excess, 1e-4, gap_max, xtol=1e-11)
    direct = simulated_limit(basic_cycle, critical, 100.0, budget)
    assert abs(root - direct) < 1e-7
    budget_limits[budget] = root
shortfall = gap_max - budget_limits[50]
assert abs(shortfall / (tau * rho * (1 - rho)**49) - 1) < 0.01

# Decay also acts during the pulse; the first-pulse gain is kept fixed
unit_gain = integrate(lambda A: 1 - A / tau, 0.0, width, 20)
drive = gain / unit_gain


def driven_cycle(area, gap):
    area = integrate(lambda A: -A / tau, area, gap, 6)
    return integrate(lambda A: drive - A / tau, area, width, 3)


gap_driven = simulated_limit(driven_cycle, critical, 60.0, 250, 32)
assert abs(gap_driven - (gap_max - width)) < 1e-5

# Gain that rises with the area present before the pulse
beta = 0.5


def feedback_cycle(area, gap):
    before = area * math.exp(-gap / tau)
    return before + gain * (1 + beta * before / critical)


gap_feedback = simulated_limit(feedback_cycle, critical, 100.0, 2000)
assert abs(gap_feedback - tau * math.log((1 + beta * rho) / (1 - rho))) < 1e-5


# Decay through the edge, with the same loss rate at the critical area
def edge_rate(area):
    return -math.sqrt(critical * max(area, 0.0)) / tau


def edge_cycle(area, gap):
    return integrate(edge_rate, area, gap, 8) + gain


gap_edge = simulated_limit(edge_cycle, critical, 60.0, 250, 32)
assert abs(gap_edge - 2 * tau * (1 - math.sqrt(1 - rho))) < 1e-4

# Discrete cells: Poisson gain per pulse, independent loss of each cell
cell_area = 0.25
cells_gain = gain / cell_area
cells_critical = round(critical / cell_area)


def transition_matrix(size, q):
    index = np.arange(size)
    survive = binom.pmf(index[None, :], index[:, None], q)
    add = poisson.pmf(index[None, :] - index[:, None], cells_gain)
    return survive @ add


def mean_pulses(gap):
    matrix = transition_matrix(cells_critical, math.exp(-gap / tau))
    identity = np.eye(cells_critical)
    return np.linalg.solve(identity - matrix, np.ones(cells_critical))[0]


q_test = math.exp(-1.25 * gap_max / tau)
stationary = poisson.pmf(np.arange(300), cells_gain / (1 - q_test))
moved = stationary @ transition_matrix(300, q_test)
assert np.max(np.abs(moved - stationary)) < 1e-10

random = np.random.default_rng(7)
runs = 10000
cells = np.zeros(runs, dtype=int)
active = np.ones(runs, dtype=bool)
counts = np.zeros(runs)
for _ in range(5000):
    number = int(active.sum())
    if number == 0:
        break
    kept = random.binomial(cells[active], math.exp(-gap_max / tau))
    cells[active] = kept + random.poisson(cells_gain, number)
    counts[active] += 1
    active &= cells < cells_critical
assert not active.any()
standard_error = counts.std(ddof=1) / math.sqrt(runs)
assert abs(counts.mean() - mean_pulses(gap_max)) < 5 * standard_error
noisy = {f: mean_pulses(f * gap_max) for f in (1.0, 1.25, 1.5)}
mean_cells = cells_gain / (1 - math.exp(-gap_max / tau))
noise_percent = 100 / math.sqrt(mean_cells)

# Warm operation: thermally activated decay, first-pulse gain kept fixed
activation = 0.5
cold, hot = 300.0, 358.0
k_ev = constants.k / constants.e
tau_hot = tau * math.exp(activation / k_ev * (1 / hot - 1 / cold))
gap_hot = limit_formula(rho, tau_hot)
hot_unit = integrate(lambda A: 1 - A / tau_hot, 0.0, width, 40)
hot_drive = gain / hot_unit
hot_plateau = integrate(lambda A: hot_drive - A / tau_hot,
                        0.0, 40 * tau_hot, 800)
assert (hot_plateau < critical) == (gap_hot < width)

# Electrical sizes, from rough film properties
field = voltage / (thickness_nm * 1e-7) / 1e6
breakdown = 4.0
polarization = 20.0
leakage = 1e-4
critical_cm2 = critical * 1e-14
switched_e = 2 * polarization * 1e-6 * critical_cm2 / constants.e
leaked_e = leakage * width * 1e-6 * critical_cm2 / constants.e

print(f"Area gain per pulse: {gain:.1f} nm^2")
print(f"Critical area: {critical:.1f} nm^2")
print(f"Critical radius of a disc: {math.sqrt(critical/math.pi):.2f} nm")
print(f"Ratio rho: {rho:.4f}")
print(f"Relaxation time at {cold:.0f} K: {tau:.1f} us")
print(f"Pulse width: {width:.1f} us")
print(f"Film thickness: {thickness_nm:.1f} nm; pulse: {voltage:.1f} V")
print(f"Limiting gap, formula: {gap_max:.4f} us")
print(f"Limiting gap, simulation: {gap_simulated:.4f} us")
print(f"First-order estimate tau*rho: {tau*rho:.4f} us")
print(f"Repetition rate at limit: {1e3/(gap_max+width):.2f} kHz")
for gap in (10.0, 25.0):
    q = math.exp(-gap / tau)
    print(f"Gap {gap:.0f} us: retained fraction {q:.4f}")
    print(f"Gap {gap:.0f} us: unlimited-train area {gain/(1-q):.2f} nm^2")
    area = 0.0
    for n in range(1, 10):
        area = basic_cycle(area, gap)
        if n in (1, 2, 5, 8, 9):
            print(f"  area after pulse {n}: {area:.3f} nm^2")
for gap in (5.0, 10.0, 15.0, 18.0):
    number = pulses_to_cross(basic_cycle, gap, critical, 2000)
    print(f"Pulses needed at gap {gap:.0f} us: {number}")
print(f"Extra pulses per decade near limit: {per_decade:.2f}")
for budget, value in budget_limits.items():
    print(f"Longest gap for {budget} pulses: {value:.4f} us")
print(f"Limit with decay during pulse: {gap_driven:.3f} us")
print(f"Limit with gain feedback beta={beta:.1f}: {gap_feedback:.3f} us")
print(f"Limit with edge decay: {gap_edge:.3f} us")
for factor in (0.8, 1.2):
    value = limit_formula(gain / (factor * critical), tau)
    print(f"Limit, critical area {factor*critical:.0f} nm^2: {value:.2f} us")
print(f"Cell area: {cell_area:.2f} nm^2; gain: {cells_gain:.0f} cells")
print(f"Critical count: {cells_critical} cells")
print(f"Stationary rms count noise at limit: {noise_percent:.1f} %")
for factor, value in noisy.items():
    print(f"Noisy mean pulses at {factor:.2f} limit: {value:.4g}")
print(f"Activation energy: {activation:.2f} eV")
print(f"Relaxation time at {hot:.0f} K: {tau_hot:.3f} us")
print(f"Limiting gap at {hot:.0f} K: {gap_hot:.3f} us")
print(f"Unbroken-drive area at {hot:.0f} K: {hot_plateau:.2f} nm^2")
print(f"Field: {field:.2f} MV/cm; rough breakdown: {breakdown:.1f} MV/cm")
print(f"Polarization: {polarization:.0f} uC/cm2; leakage: {leakage:.0e} A/cm2")
print(f"Switched charge at critical area: {switched_e:.1f} electrons")
print(f"Leaked charge there per pulse: {leaked_e:.2e} electrons")
print("checks complete")
```

Printed output:

```
Area gain per pulse: 5.0 nm^2
Critical area: 30.0 nm^2
Critical radius of a disc: 3.09 nm
Ratio rho: 0.1667
Relaxation time at 300 K: 100.0 us
Pulse width: 1.0 us
Film thickness: 10.0 nm; pulse: 1.5 V
Limiting gap, formula: 18.2322 us
Limiting gap, simulation: 18.2322 us
First-order estimate tau*rho: 16.6667 us
Repetition rate at limit: 52.00 kHz
Gap 10 us: retained fraction 0.9048
Gap 10 us: unlimited-train area 52.54 nm^2
  area after pulse 1: 5.000 nm^2
  area after pulse 2: 9.524 nm^2
  area after pulse 5: 20.674 nm^2
  area after pulse 8: 28.933 nm^2
  area after pulse 9: 31.180 nm^2
Gap 25 us: retained fraction 0.7788
Gap 25 us: unlimited-train area 22.60 nm^2
  area after pulse 1: 5.000 nm^2
  area after pulse 2: 8.894 nm^2
  area after pulse 5: 16.128 nm^2
  area after pulse 8: 19.545 nm^2
  area after pulse 9: 20.222 nm^2
Pulses needed at gap 5 us: 7
Pulses needed at gap 10 us: 9
Pulses needed at gap 15 us: 13
Pulses needed at gap 18 us: 25
Extra pulses per decade near limit: 12.63
Longest gap for 10 pulses: 12.8433 us
Longest gap for 20 pulses: 17.6475 us
Longest gap for 50 pulses: 18.2300 us
Limit with decay during pulse: 17.232 us
Limit with gain feedback beta=0.5: 26.236 us
Limit with edge decay: 17.426 us
Limit, critical area 24 nm^2: 23.36 us
Limit, critical area 36 nm^2: 14.95 us
Cell area: 0.25 nm^2; gain: 20 cells
Critical count: 120 cells
Stationary rms count noise at limit: 9.1 %
Noisy mean pulses at 1.00 limit: 19.53
Noisy mean pulses at 1.25 limit: 131.3
Noisy mean pulses at 1.50 limit: 1.165e+04
Activation energy: 0.50 eV
Relaxation time at 358 K: 4.357 us
Limiting gap at 358 K: 0.794 us
Unbroken-drive area at 358 K: 24.38 nm^2
Field: 1.50 MV/cm; rough breakdown: 4.0 MV/cm
Polarization: 20 uC/cm2; leakage: 1e-04 A/cm2
Switched charge at critical area: 74.9 electrons
Leaked charge there per pulse: 1.87e-04 electrons
checks complete
```
